\section{Wick expansion of the anharmonic oscillator: limits and scaling}

\subsection{Result and conventions}

A particle of mass $m$ moves in a harmonic well with a small extra potential,
\begin{equation}
H=\frac{p^2}{2m}+\frac{m\omega^2x^2}{2}+V(x),\qquad V=\lambda x^4\ \text{ or }\ V=cx^3 .
\end{equation}
The inverse temperature is $\beta=1/(k_BT)$, and $F=-\beta^{-1}\ln Z$ is the free energy. Two dimensionless numbers organise the quartic problem:
\begin{equation}
g=\frac{\lambda\hbar}{m^2\omega^3},\qquad b=\beta\hbar\omega .
\end{equation}
Connected vacuum diagrams give the ground-state energy
\begin{equation}
E_0=\hbar\omega\left[\frac12+\frac{3g}{4}-\frac{21g^2}{8}+O(g^3)\right]
\label{eq:E0}
\end{equation}
for the quartic term, and the shift
\begin{equation}
\Delta E_0=-\frac{11\,c^2\hbar^2}{8m^3\omega^4}
\label{eq:cubic}
\end{equation}
for the cubic term at order $c^2$. The first-order quartic free energy is
\begin{equation}
F_1=3\lambda\left(\frac{\hbar}{2m\omega}\right)^2\coth^2\frac b2 .
\label{eq:F1}
\end{equation}

\subsection{Dimensional analysis}

The constants $\hbar$, $m$ and $\omega$ fix the length $\sqrt{\hbar/(m\omega)}$ and the energy $\hbar\omega$. Measured in these units, $\lambda$ becomes $g$ and $\beta$ becomes $b$, so
\begin{equation}
F=\hbar\omega\,f(g,b).
\end{equation}
The cubic coefficient becomes $c\sqrt{\hbar/(m^3\omega^5)}$. Reflection $x\to-x$ reverses the sign of $c$ and leaves the spectrum unchanged, so the energy depends on
\begin{equation}
\kappa=\frac{c^2\hbar}{m^3\omega^5}.
\end{equation}
Both $g$ and $\kappa$ are linear in $\hbar$. Hence a quartic term at first order and a cubic term at second order enter at the same power of $\hbar$, and they belong together in a semiclassical expansion.

\subsection{Weak coupling}

\textbf{Cumulants.} The partition function is a path integral over paths of period $\beta\hbar$ in imaginary time $\tau$, weighted by $e^{-S/\hbar}$. Taking the logarithm leaves connected averages over the Gaussian weight. Translation invariance in $\tau$ removes one time integral:
\begin{equation}
F=F_0+\langle V\rangle-\frac{1}{2\hbar}\int_0^{\beta\hbar}\!d\tau\,\langle V(\tau)V(0)\rangle_c+\dots
\label{eq:cum}
\end{equation}
The Gaussian fluctuation determinant gives $F_0=\beta^{-1}\ln[2\sinh(b/2)]$.

\textbf{Propagator.} The correlation $G(\tau)=\langle x(\tau)x(0)\rangle$ is the periodic solution of $m(-\partial_\tau^2+\omega^2)G=\hbar\,\delta(\tau)$. With $s=\hbar/(2m\omega)$ and $0\le\tau\le\beta\hbar$,
\begin{equation}
G(\tau)=s\,\frac{\cosh(b/2-\omega\tau)}{\sinh(b/2)} .
\end{equation}

\textbf{First order.} Four equal factors $x$ can be paired in 3 ways, so $\langle\lambda x^4\rangle=3\lambda G(0)^2$. Inserting $G(0)=s\coth(b/2)$ gives Eq.~\eqref{eq:F1}.

\textbf{Second order.} The connected pairings of two quartic vertices have either two or four lines between them:
\begin{equation}
\langle x^4(\tau)x^4(0)\rangle_c=72\,G(0)^2G(\tau)^2+24\,G(\tau)^4 .
\end{equation}
For the factor 72, choose the two legs that connect at each vertex ($6\times6$) and join them in 2 ways. For the factor 24, join four legs to four legs in $4!$ ways. At zero temperature $G=s\,e^{-\omega|\tau|}$ on the whole line, so the two integrals are $72s^4/\omega$ and $12s^4/\omega$. The second-order energy is therefore $-42\lambda^2s^4/(\hbar\omega)$. Since $\lambda s^2=g\hbar\omega/4$, this is $-21g^2\hbar\omega/8$, as in Eq.~\eqref{eq:E0}.

At finite temperature the same integrals give $F=F_0+\hbar\omega[A_1g-A_2g^2+\dots]$ with
\begin{equation}
A_1=\frac34\coth^2\frac b2,
\end{equation}
\begin{equation}
A_2=\frac{9(b+\sinh b)}{8\sinh^2(b/2)}\coth^2\frac b2
+\frac{3(6b+8\sinh b+\sinh2b)}{64\sinh^4(b/2)} .
\end{equation}

\textbf{Cubic vertex.} Here the average $\langle x^3\rangle$ vanishes, and
\begin{equation}
\langle x^3(\tau)x^3(0)\rangle_c=9\,G(0)^2G(\tau)+6\,G(\tau)^3 .
\end{equation}
At zero temperature the time integral is $(18+4)s^3/\omega$. Equation~\eqref{eq:cum} then gives $-11c^2s^3/(\hbar\omega)$, which is Eq.~\eqref{eq:cubic}. A cubic potential alone is unbounded below, so this shift is a perturbative statement about the well at $x=0$. A positive quartic term with $c^2<2\lambda m\omega^2$ makes that well the global minimum.

\subsection{Temperature: cold and hot limits}

\textbf{Cold, $b\gg1$.} Expanding in $e^{-b}$ gives
\begin{equation}
A_1=\frac34+3e^{-b}+\dots,\qquad
A_2=\frac{21}{8}+\left(18+\frac{9b}{2}\right)e^{-b}+\dots
\end{equation}
The corrections are thermally activated, with the harmonic gap $\hbar\omega$ in the exponent.

\textbf{Hot, $b\ll1$.} From $\coth(b/2)=2/b+b/6+\dots$ it follows that
\begin{equation}
A_1=\frac{3}{b^2}+\frac12+\dots,\qquad A_2=\frac{48}{b^3}+\dots
\end{equation}
The term $3/b^2$ is classical: the energy $3g\hbar\omega/b^2=3\lambda(k_BT)^2/(m\omega^2)^2$ contains no $\hbar$. The term $1/2$ is the leading quantum correction.

\textbf{Crossover.} The cold and hot asymptotes of $A_1$ meet where $3/4=3/b^2$, that is at
\begin{equation}
b=2,\qquad k_BT=\frac{\hbar\omega}{2}.
\end{equation}
Those of $A_2$ meet at $b=(128/7)^{1/3}$, or $b=2.63$.

\textbf{Size of successive terms.} The ratio of the second-order to the first-order term has magnitude $7|g|/2$ in the cold limit and $16|g|/b$ in the hot limit. The two terms are equally large at $|g|=2/7$ and at $|g|/b=1/16$, respectively. Heating at fixed $g$ thus makes the expansion worse.

\subsection{Hot oscillator at any positive quartic coupling}

In the classical limit the path is constant in $\tau$, and the control parameter is
\begin{equation}
u=\frac gb=\frac{\lambda k_BT}{m^2\omega^4}.
\end{equation}
With $y=x\sqrt{m\omega^2/(k_BT)}$, the ratio to the classical harmonic partition function is
\begin{equation}
R(u)=\frac{1}{\sqrt{2\pi}}\int_{-\infty}^{\infty}e^{-y^2/2-uy^4}\,dy .
\end{equation}

\textbf{Small $u$.} The Gaussian moments $\langle y^4\rangle=3$ and $\langle y^8\rangle=105$ give $-\ln R=3u-48u^2+\dots$, which matches the hot limits of $A_1$ and $A_2$. In the expansion of $R$ itself, the magnitudes of successive terms have the ratio
\begin{equation}
u\,\frac{(4n+1)(4n+3)}{n+1}=u\left(16n+\frac{3}{n+1}\right).
\end{equation}
This grows without bound with the order $n$, so the series has zero radius of convergence. It is an asymptotic series, to be stopped while its terms still decrease.

\textbf{Large $u$.} Expanding the factor $e^{-y^2/2}$ instead gives
\begin{equation}
R=\frac{\Gamma(1/4)}{2\sqrt{2\pi}}\,u^{-1/4}\left[1-\frac{\Gamma(3/4)}{2\,\Gamma(1/4)}\,u^{-1/2}+\dots\right].
\end{equation}
The full partition function then scales as $T\cdot T^{-1/4}=T^{3/4}$ at fixed $\lambda$. The mean energy tends to $\tfrac34k_BT$, compared with $k_BT$ for the harmonic oscillator.

\textbf{Crossover.} The leading forms $R=1$ and $R\propto u^{-1/4}$ meet at $u=0.274$.

\subsection{Strong quartic coupling at zero temperature}

Let $\lambda>0$ and $g\gg1$. The length that balances kinetic and quartic energy is $(\hbar^2/(m\lambda))^{1/6}$. Measuring $x$ in this unit, with dimensionless coordinate $q$ and momentum $p_q$, gives
\begin{equation}
H=\hbar\omega\,g^{1/3}\left[\frac{p_q^2}{2}+q^4+\frac{g^{-2/3}}{2}\,q^2\right].
\end{equation}
The prefactor equals $(\hbar^4\lambda/m^2)^{1/3}$ and does not contain $\omega$. First-order perturbation theory in the last term yields
\begin{equation}
E_0=\hbar\omega\left[\epsilon_0\,g^{1/3}+\tfrac12\langle q^2\rangle_0\,g^{-1/3}+\dots\right],
\end{equation}
where $\epsilon_0$ and $\langle q^2\rangle_0$ refer to the ground state of $p_q^2/2+q^4$. Diagonalisation in an oscillator basis gives $\epsilon_0=0.668$. The central difference of the lowest eigenvalue, with the coefficient of $q^2$ set to $\pm0.001$, gives $\langle q^2\rangle_0=0.287$.

The harmonic value $\tfrac12\hbar\omega$ meets the leading strong-coupling form at $g=(2\epsilon_0)^{-3}$, or $g=0.419$. For $g\gg1$ the quantum energy scale is $\hbar\omega g^{1/3}$, so the classical formula of the previous section requires $b\,g^{1/3}\ll1$ in addition to $b\ll1$.

\subsection{Cubic against quartic}

With both terms present, the leading shift at zero temperature is
\begin{equation}
\Delta E_0=\hbar\omega\left(\frac{3g}{4}-\frac{11\kappa}{8}\right),\qquad \frac{\kappa}{g}=\frac{c^2}{\lambda m\omega^2}.
\end{equation}
The quartic term wins for $c^2<\tfrac{6}{11}\lambda m\omega^2$ and the cubic term wins above. In the hot limit $G$ is the constant $k_BT/(m\omega^2)$, and the 15 cubic pairings contribute $-\tfrac{15}{2}c^2(k_BT)^2/(m\omega^2)^3$. The balance then lies at $c^2=\tfrac25\lambda m\omega^2$. Between these two values of $c^2$ the leading shift is positive when cold and negative when hot. Both values satisfy $c^2<2\lambda m\omega^2$, so $x=0$ remains the global minimum.

\subsection{Transmon with $E_J/E_C=50$}

\textbf{Mapping.} The model transmon has a superconducting phase $\varphi$, a Cooper-pair number $n$ with $[\varphi,n]=i$, a charging energy $E_C=e^2/(2C)$ and a Josephson energy $E_J$:
\begin{equation}
H=4E_C(n-n_g)^2-E_J\cos\varphi .
\end{equation}
Here $n_g$ is the offset charge. Expanding the cosine about $\varphi=0$ and identifying $x=\varphi$ gives
\begin{equation}
m=\frac{\hbar^2}{8E_C},\quad \hbar\omega=\sqrt{8E_CE_J},\quad \lambda=-\frac{E_J}{24},\quad g=-\frac{E_C}{3\hbar\omega}.
\end{equation}
The cosine is even, so $c=0$. The quartic coefficient is negative, so the strong-coupling formulas for $\lambda>0$ do not apply. The cosine itself is bounded, and its opposite limit is treated below.

\textbf{Consistent second order.} The zero-point variance is $s=4E_C/(\hbar\omega)$. At first order, the $\varphi^{2k}$ term of the cosine contributes an energy proportional to $E_Js^k\propto E_C(E_C/\hbar\omega)^{k-2}$. The sextic term $+E_J\varphi^6/720$ at first order is therefore as important as the quartic term at second order. With $\langle\varphi^6\rangle=15s^3$, the two contributions are
\begin{equation}
\frac{E_C^2}{6\hbar\omega}\quad\text{(sextic)},\qquad -\frac{7E_C^2}{24\hbar\omega}\quad\text{(quartic)},
\end{equation}
and the ground-state energy becomes
\begin{equation}
E_0=-E_J+\frac{\hbar\omega}{2}-\frac{E_C}{4}-\frac{E_C^2}{8\hbar\omega}+\dots
\label{eq:transmon}
\end{equation}
Using $-21g^2/8$ without the sextic term would overstate the last contribution by a factor $7/3$.

\textbf{Numbers in units of $E_C$.} The values follow from the given ratio $E_J/E_C$.

\begin{tabular}{lr}
quantity & value \\ \hline
$\hbar\omega/E_C$ & $20.0$ \\
$g$ & $-0.0167$ \\
zero-point spread $\sqrt{s}$ (rad) & $0.447$ \\
first-order shift$/E_C$ & $-0.250$ \\
second order, quartic$/E_C$ & $-0.01458$ \\
first order, sextic$/E_C$ & $0.00833$ \\
sum of the three$/E_C$ & $-0.25625$ \\
diagonalised shift$/E_C$ & $-0.25678$ \\
\end{tabular}

The last row is the lowest eigenvalue in the charge basis at $n_g=0$, minus $-E_J+\hbar\omega/2$.

\textbf{Excited levels.} Ladder operators give $\langle k|x^4|k\rangle=s^2(6k^2+6k+3)$ for the harmonic level $k$. The first-order spacing is then
\begin{equation}
E_{k+1}-E_k=\hbar\omega-(k+1)E_C .
\end{equation}
The lowest transition is $19.0 E_C$ at this order and $18.9 E_C$ by diagonalisation. The harmonic energy $(k+\tfrac12)\hbar\omega$, measured from the well bottom, reaches the barrier height $2E_J$ at $k+\tfrac12=\sqrt{E_J/(2E_C)}=5.00$.

\textbf{Small $E_J/E_C$.} In the opposite limit charge states are the starting point. At $n_g=0$ the state $n=0$ couples to $n=\pm1$ with amplitude $-E_J/2$ across a gap $4E_C$, so
\begin{equation}
E_0=-\frac{E_J^2}{8E_C}+\dots
\end{equation}
The harmonic zero-point energy equals the barrier height when $\sqrt{2E_CE_J}=2E_J$. This places the crossover estimate at $E_J/E_C=1/2$, a factor $100$ below the present ratio.

\textbf{Offset charge.} Paths in which $\varphi$ winds by $2\pi$ carry a phase set by $n_g$. The expansion about $\varphi=0$ keeps paths without winding, so no term of Eq.~\eqref{eq:transmon} depends on $n_g$. For an assumed $E_C/h=0.25$ GHz, diagonalisation gives a ground-state frequency shift of $140$ Hz between $n_g=0$ and $n_g=1/2$. This is smaller than the second-order term, which is $1.56$ MHz in magnitude.

\textbf{Temperature.} The same assumed $E_C$ gives $\omega/(2\pi)=5.00$ GHz, and the crossover $b=2$ lies at $120$ mK. Equation~\eqref{eq:F1} becomes
\begin{equation}
F_1=-\frac{E_C}{4}\coth^2\frac b2 .
\end{equation}
At a temperature of $0.02$ K, $b=12.0$, and $F_1$ exceeds its zero-temperature magnitude by $24.6$ parts per million. The model device is in the cold regime.

In the classical limit the phase integral is $2\pi I_0(K)$ with $K=E_J/(k_BT)$, where $I_0$ is a modified Bessel function. Its two limits are
\begin{equation}
\Delta F\simeq-\frac{(k_BT)^2}{8E_J}\ (K\gg1),\qquad
\Delta F\simeq-\frac{E_J^2}{4k_BT}\ (K\ll1).
\end{equation}
The first is measured from the harmonic well and agrees with the hot limit of $F_1$; the second is measured from a free rotor. The hot-well regime needs $\hbar\omega/2\ll k_BT\ll E_J$. Its two ends differ by the factor $2E_J/(\hbar\omega)=5.00$, so at this ratio the window is narrow.

\subsection{Crossovers at a glance}

\begin{tabular}{ll}
change of regime & location \\ \hline
quantum to classical, small $|g|$ & $k_BT=\hbar\omega/2$ \\
second order equals first, cold & $|g|=2/7$ \\
second order equals first, hot & $|g|/b=1/16$ \\
harmonic to quartic, cold, $\lambda>0$ & $g=0.419$ \\
harmonic to quartic, hot, $\lambda>0$ & $g/b=0.274$ \\
quartic to cubic shift, cold & $c^2=\tfrac{6}{11}\lambda m\omega^2$ \\
quartic to cubic shift, hot & $c^2=\tfrac25\lambda m\omega^2$ \\
phase well to charge states & $E_J/E_C=1/2$ \\
\end{tabular}

For the transmon, $|g|$ lies below the cold limit $2/7$ by a factor $17.1$.